# Energy Loss of a Damped Macrospin from the Gilbert Equation

The free layer of a magnetic memory cell is treated here as a macrospin: its magnetization is uniform, so one unit vector $\mathbf m(t)$ describes it. Its magnetic moment is $\mu\mathbf m$, with $\mu=M_sV$ fixed by the saturation magnetization $M_s$ and the volume $V$.

The magnetic energy $E(\mathbf m)$ is a smooth function of direction. It contains anisotropy, the demagnetizing energy and the energy in any applied field. At first it has no explicit time dependence, which is the meaning of a static Hamiltonian in this classical model. The effective field, in tesla, is

$$\mathbf B=-\frac1\mu\frac{\partial E}{\partial\mathbf m}.$$

The motion follows the Gilbert equation

$$\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B+\alpha\,\mathbf m\times\dot{\mathbf m},\tag{1}$$

where $\gamma>0$ is the gyromagnetic ratio and $\alpha$ a dimensionless scalar. There is no thermal noise and no spin-polarized current until these are introduced below. SI-based device units are used.

## (a) Is the equation of motion well posed?

**Show that (1) conserves $|\mathbf m|$, that it fixes $\dot{\mathbf m}$ uniquely although $\dot{\mathbf m}$ stands on both sides, and that the component of $\mathbf B$ along $\mathbf m$ has no effect.**

Take the scalar product of (1) with $\mathbf m$. Both terms on the right are perpendicular to $\mathbf m$, so

$$\mathbf m\cdot\dot{\mathbf m}=\tfrac12\frac{d}{dt}|\mathbf m|^2=0 .$$

A vector of unit length keeps unit length.

Now collect the unknown velocity on the left: $\dot{\mathbf m}-\alpha\,\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B$. This is a linear system of three equations. It has a unique solution if the homogeneous equation $\mathbf v=\alpha\,\mathbf m\times\mathbf v$ has only the solution $\mathbf v=0$. Its scalar product with $\mathbf v$ gives $|\mathbf v|^2=\alpha\,\mathbf v\cdot(\mathbf m\times\mathbf v)=0$, so this is the case for every real $\alpha$.

Finally, adding $c\,\mathbf m$ to $\mathbf B$ changes nothing, because $\mathbf m\times c\,\mathbf m=0$. This matters because $E$ is physically defined only for $|\mathbf m|=1$. Different continuations away from the unit sphere change the radial part of the gradient, but not the motion.

## (b) How fast does the energy change?

**Express $dE/dt$ through the speed $|\dot{\mathbf m}|$.**

Since $E$ depends on time only through $\mathbf m$, the chain rule gives

$$\frac{dE}{dt}=\frac{\partial E}{\partial\mathbf m}\cdot\dot{\mathbf m}=-\mu\,\mathbf B\cdot\dot{\mathbf m}.\tag{2}$$

To find $\mathbf B\cdot\dot{\mathbf m}$, combine the two cross products in (1):

$$\dot{\mathbf m}=-\mathbf m\times\mathbf G,\qquad \mathbf G=\gamma\mathbf B-\alpha\dot{\mathbf m}.$$

The sign is right, because $-\mathbf m\times(-\alpha\dot{\mathbf m})=+\alpha\,\mathbf m\times\dot{\mathbf m}$. A cross product is perpendicular to each of its factors, so $\mathbf G\cdot\dot{\mathbf m}=0$. Written out,

$$\gamma\,\mathbf B\cdot\dot{\mathbf m}-\alpha|\dot{\mathbf m}|^2=0
\quad\Longrightarrow\quad
\mathbf B\cdot\dot{\mathbf m}=\frac{\alpha}{\gamma}|\dot{\mathbf m}|^2 .$$

Insertion in (2) gives

$$\boxed{\;\frac{dE}{dt}=-\frac{\alpha\mu}{\gamma}\,|\dot{\mathbf m}|^2\;}\tag{3}$$

The moment precesses about $\mathbf B-(\alpha/\gamma)\dot{\mathbf m}$. The second part acts as a friction field opposed to the velocity, and its power is quadratic in the velocity, as for viscous drag. No small-$\alpha$ approximation was made.

## (c) What is the loss rate at a given orientation?

**Eliminate $\dot{\mathbf m}$ from the loss rate, and find where the loss vanishes.**

Take the cross product of $\mathbf m$ with (1):

$$\mathbf m\times\dot{\mathbf m}=-\gamma\,\mathbf m\times(\mathbf m\times\mathbf B)+\alpha\,\mathbf m\times(\mathbf m\times\dot{\mathbf m}).$$

By the double-product rule, $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=\mathbf m(\mathbf m\cdot\dot{\mathbf m})-\dot{\mathbf m}=-\dot{\mathbf m}$. Replace $\mathbf m\times\dot{\mathbf m}$ in (1) by this result and move the term $-\alpha^2\dot{\mathbf m}$ to the left:

$$(1+\alpha^2)\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B-\alpha\gamma\,\mathbf m\times(\mathbf m\times\mathbf B).\tag{4}$$

The first term on the right is precession and the second turns $\mathbf m$ towards the field. They are perpendicular to each other. They also contain vectors of equal length, since $\mathbf m$ is a unit vector perpendicular to $\mathbf m\times\mathbf B$. Squaring (4) therefore gives

$$(1+\alpha^2)^2|\dot{\mathbf m}|^2=\gamma^2(1+\alpha^2)|\mathbf m\times\mathbf B|^2 .$$

Divide by $(1+\alpha^2)^2$ and insert in (3):

$$\frac{dE}{dt}=-\frac{\alpha\gamma\mu}{1+\alpha^2}\,|\mathbf m\times\mathbf B|^2.\tag{5}$$

For $\alpha>0$ the loss vanishes if and only if $\mathbf m\times\mathbf B=0$. The energy gradient then has no component along the sphere, so $\mathbf m$ is at a stationary point of $E$: a minimum, a saddle or a maximum.

At fixed orientation the loss grows as $\alpha$ for weak damping and falls as $1/\alpha$ for strong damping. The factor $\alpha/(1+\alpha^2)$ is largest at $\alpha=1$. Beyond that, friction slows the motion so much that less power is dissipated.

## (d) Can the energy ever rise, and where does the motion end?

**For $\alpha>0$ and static $E$, prove that the energy cannot increase between any two times, and determine the long-time behaviour.**

Integrate (3) from $t_1$ to a later time $t_2$:

$$E(t_2)-E(t_1)=-\frac{\alpha\mu}{\gamma}\int_{t_1}^{t_2}|\dot{\mathbf m}|^2\,dt\le0.\tag{6}$$

The prefactor is negative and the integrand is not, which proves the claim for any shape of $E$. The decrease is strict unless $\mathbf m$ starts at a stationary point. Equation (4) has a smooth right-hand side, so its solutions are unique. A trajectory that starts elsewhere therefore cannot join a resting solution in finite time.

A smooth function on the sphere is bounded below. The left side of (6) thus stays bounded as $t_2\to\infty$, and the integral of $|\dot{\mathbf m}|^2$ over all later time is finite.

This forces the motion to die out. By (4), $|\dot{\mathbf m}|^2$ is a smooth function of $\mathbf m$ on the sphere, and $\mathbf m$ moves with bounded speed, so $|\dot{\mathbf m}|^2$ changes at a bounded rate. If it returned again and again to some value $\varepsilon>0$, it would exceed $\varepsilon/2$ during infinitely many separate intervals of a fixed minimum length. The integral would then diverge. Hence $\dot{\mathbf m}\to0$, and $\mathbf m$ approaches the set of stationary points.

The proof does not say which stationary point is reached. A cell with two stable directions may settle in the one of higher energy. Damping provides no means of climbing the barrier between them.

## (e) Which assumptions carry the proof?

**Let $E$ depend explicitly on time, and add a spin-transfer torque $-\gamma a\,\mathbf m\times(\mathbf m\times\mathbf p)$ to the right of (1), with strength $a$ in tesla and unit vector $\mathbf p$. Find the new energy balance. What happens for $\alpha\le0$?**

The added torque equals $-\gamma\,\mathbf m\times\mathbf b$ with $\mathbf b=a\,\mathbf m\times\mathbf p$. The argument of part (b) holds with $\mathbf B$ replaced by $\mathbf B+\mathbf b$:

$$\gamma(\mathbf B+\mathbf b)\cdot\dot{\mathbf m}=\alpha|\dot{\mathbf m}|^2 .$$

The energy, however, still changes through $\mathbf B$ alone, now with an explicit time derivative: $dE/dt=\partial E/\partial t-\mu\mathbf B\cdot\dot{\mathbf m}$. Therefore

$$\frac{dE}{dt}=\frac{\partial E}{\partial t}-\frac{\alpha\mu}{\gamma}|\dot{\mathbf m}|^2+\mu a\,(\mathbf m\times\mathbf p)\cdot\dot{\mathbf m}.\tag{7}$$

The damping term keeps its sign, but the other two can be positive. For example, let $\mathbf m$ rest along an applied field $\mathbf B_a$ whose strength is being reduced. Then $\dot{\mathbf m}=0$, while $\partial E/\partial t=-\mu\,\mathbf m\cdot\dot{\mathbf B}_a>0$. The energy rises although the damping is positive. Part (g) gives an example for the torque.

With static $E$ and no added torque, (3) shows that $\alpha=0$ conserves energy and that $\alpha<0$ raises it whenever $\mathbf m$ moves.

## (f) How does a memory layer lose its energy?

**A disc with an easy axis $\hat{\mathbf z}$ has $E=\Delta\sin^2\theta$, where $\theta$ is the angle between $\mathbf m$ and $\hat{\mathbf z}$. Find $\theta(t)$ and the loss power. Evaluate them for a diameter of 30 nm, thickness 1.5 nm, $M_s=1000$ kA/m, anisotropy field $B_k=2\Delta/\mu=0.40$ T, $\alpha=0.010$ and release from rest at 60°.**

"From rest" means only that the layer is held at 60° and let go. Equation (1) is of first order in time, so the velocity follows at once from the orientation.

Since $E=\Delta(1-m_z^2)$, the field is $\mathbf B=(2\Delta/\mu)m_z\hat{\mathbf z}=B_k\cos\theta\,\hat{\mathbf z}$. The precession term in (4) has no $z$ component. The double product gives

$$(1+\alpha^2)\dot m_z=-\alpha\gamma\left[m_z(\mathbf m\cdot\mathbf B)-B_z\right]=\alpha\gamma B_k\cos\theta\,(1-\cos^2\theta).$$

With $\dot m_z=-\sin\theta\,\dot\theta$ this becomes

$$\dot\theta=-\frac{\sin\theta\cos\theta}{\tau},\qquad \tau=\frac{1+\alpha^2}{\alpha\gamma B_k}.$$

Because $d(\ln\tan\theta)/dt=\dot\theta/(\sin\theta\cos\theta)=-1/\tau$,

$$\tan\theta(t)=\tan\theta_0\,e^{-t/\tau}.\tag{8}$$

The loss power $P=-dE/dt$ is

$$P=-2\Delta\sin\theta\cos\theta\,\dot\theta=\frac{2\Delta}{\tau}\sin^2\theta\cos^2\theta=\frac{\Delta}{2\tau}\sin^2 2\theta .\tag{9}$$

For the numbers, $V=\pi(30\ \text{nm})^2(1.5\ \text{nm})/4=1060$ nm³, which gives $\mu=6.618$ eV/T. The barrier is $\Delta=6.618\times0.40/2=1.324$ eV. With the free-electron value $\gamma=176.1$ rad/(ns T),

$$\tau=\frac{1.0001}{0.010\times176.1\times0.40}\ \text{ns}=1.42\ \text{ns}.$$

At release the speed is $|\dot{\mathbf m}|=\gamma B_k\sin\theta_0\cos\theta_0/\sqrt{1+\alpha^2}=30.5$ ns⁻¹. Equation (3) then gives

$$P=\frac{0.010\times6.618}{176.1}\times30.5^2\ \text{eV/ns}=0.350\ \text{eV/ns},$$

or 56 pW. The table comes from a numerical Runge–Kutta solution of (1). The heat is the time integral of (3), evaluated by Simpson's rule. The third digit serves to follow the arithmetic; the rough parameters do not deserve it.

| $t$ (ns) | $\theta$ (deg) | $E$ (eV) | $P$ (eV/ns) | heat (eV) |
|---|---|---|---|---|
| 0 | 60.0 | 0.993 | 0.350 | 0 |
| 1 | 40.6 | 0.560 | 0.455 | 0.433 |
| 2 | 23.0 | 0.201 | 0.240 | 0.791 |
| 3 | 11.8 | 0.056 | 0.075 | 0.937 |
| 4 | 5.9 | 0.014 | 0.020 | 0.979 |

The energy falls throughout, but its loss rate first rises. By (9) the power peaks at 45°, where the restoring torque is largest. Equation (8) puts this at $t=\tau\ln\tan60^\circ=0.78$ ns, with $P=\Delta/(2\tau)=0.47$ eV/ns. At small angles $E\approx\Delta\theta^2$ and $P\approx2E/\tau$, so the energy then decays exponentially with time constant $\tau/2$.

## (g) What does the model leave out for this layer?

**Estimate the effects of room temperature, a read current, non-uniform magnetization and self-heating.**

*Thermal noise.* Near the axis the deterministic law is $dE/dt=-2E/\tau$. A random field makes the two small transverse components of $\mathbf m$ diffuse, which adds a constant heating rate $q$ to the mean energy: $d\langle E\rangle/dt=-2\langle E\rangle/\tau+q$. In equilibrium, two quadratic degrees of freedom have $\langle E\rangle=k_BT$ when $\Delta\gg k_BT$. This fixes $q=2k_BT/\tau$, and

$$\frac{d\langle E\rangle}{dt}=-\frac2\tau\left(\langle E\rangle-k_BT\right).$$

A layer that starts at its minimum therefore gains energy on average, although $\alpha>0$. At 300 K, $k_BT=0.026$ eV and $\Delta/k_BT=51$. The deterministic energy equals $k_BT$ at $\sin^2\theta=1/51$, or $\theta=8.0^\circ$, reached after 3.6 ns. The last row of the table lies below this level and does not describe a layer at room temperature. Earlier rows are affected too. Above 45° neighbouring trajectories move apart, so noise spreads the ensemble, and in the rows from 2 ns on the mean energy exceeds the table by more than $k_BT$. Solving the thermal model for this layer gives about 0.24 eV at 2 ns and 0.09 eV at 3 ns, against 0.201 and 0.056 eV listed.

*Read current.* A current $I$ brings $I/e$ electrons per unit time. On average, let each bring spin angular momentum of size $\eta\hbar/2$, with its magnetic moment along $\mathbf p$ and the efficiency $\eta$ taken as independent of angle. The layer absorbs the part perpendicular to $\mathbf m$, which is the fraction $|\mathbf m\times\mathbf p|$. The layer holds spin angular momentum of size $\mu/\gamma$, so the added torque has size $\gamma a|\mathbf m\times\mathbf p|$, as in part (e), with

$$a=\frac{\hbar\eta I}{2e\mu}\qquad(\mu\text{ in J/T}).$$

Take the unfavourable polarity $\mathbf p=-\hat{\mathbf z}$. The torque adds $\gamma a(p_z-m_z\,\mathbf m\cdot\mathbf p)=-\gamma a\sin^2\theta$ to $(1+\alpha^2)\dot m_z$. Its further contribution through the damping term is along $\mathbf m\times\mathbf p$, which has no $z$ component. Hence

$$(1+\alpha^2)\dot\theta=\gamma\sin\theta\,(a-\alpha B_k\cos\theta).$$

For $0<\theta<90^\circ$ the energy rises when $a>\alpha B_k\cos\theta$. This threshold is 4.0 mT near the axis and 2.0 mT at 60°. With $\eta=0.6$, the corresponding currents are about 21 and 11 µA. A rough read current of 10 µA gives $a=1.9$ mT, which cancels roughly nine tenths of the inward motion at release and half of it near the axis. This is the largest correction found here to the early relaxation. The opposite polarity speeds the relaxation up.

*Non-uniform motion.* Let $u=\cos\theta$ and the azimuth $\varphi$ vary over the disc. Neglect damping and treat the anisotropy as local, with energy density $K(1-u^2)$ and $B_k=2K/M_s$. The exchange energy density is $A[(\nabla u)^2/(1-u^2)+(1-u^2)(\nabla\varphi)^2]$, with stiffness $A$. With $w$ the total energy, the undamped equations are $\dot\varphi=-(\gamma/M_s)\,\delta w/\delta u$ and $\dot u=(\gamma/M_s)\,\delta w/\delta\varphi$. For a small deviation of wave number $k$ from uniform precession, define $h=2Ak^2/M_s$. Then

$$\delta\dot\varphi=-\gamma\left(\frac{h}{\sin^2\theta}-B_k\right)\delta u,\qquad \delta\dot u=\gamma h\sin^2\theta\,\delta\varphi .$$

Differentiating the second equation and inserting the first gives oscillation at

$$\omega^2=\gamma^2h\,(h-B_k\sin^2\theta).$$

Uniform precession is stable if $h>B_k\sin^2\theta$; otherwise the deviation grows exponentially. In a disc of radius $R$ with free edges, the lowest non-uniform mode has $kR$ equal to the first positive zero of $J_1'$. With a rough $A=15$ pJ/m this gives $h=0.45$ T, above the 0.30 T required at release. Since $h\propto1/R^2$, the margin would vanish at a diameter near 37 nm with the other parameters held fixed. Since $h\propto A$, the margin also vanishes at 30 nm if $A$ falls to about 10 pJ/m, and $A$ is poorly known for so thin a layer. Non-local dipolar fields reduce the margin at this angle; a rough estimate from the demagnetizing factors of the two modes lowers it by about 0.05 T and the limiting diameter to about 34–35 nm.

*Self-heating.* If all 0.993 eV stayed in the layer, a rough heat capacity of 3.5 MJ/(m³ K) would give a warming of 0.04 K, which is negligible. This counts only the energy released by the relaxation. A read current also produces Joule heat: at a rough 0.1 V, 10 µA dissipates 1 µW in the junction, far more than the peak magnetic loss power of 75 pW. The resulting temperature depends on how well the cell is cooled and is not estimated here.

*The real case.* The parameters are rough typical values for the perpendicular CoFeB free layer of a tunnel junction with an MgO barrier; the read current, however, is nearly half the threshold current near the axis, which is high for reading. With $r=a/(\alpha B_k)=0.47$, the equation for $\dot\theta$ with current is that of an effective energy $\Delta(\sin^2\theta+2r\cos\theta)$, whose barrier $\Delta(1-r)^2$ is only about $15\,k_BT$ instead of $51\,k_BT$. The time scale is only as good as $\alpha$: at fixed $B_k$, doubling this small damping halves $\tau$ very nearly. A constant stray field from a neighbouring layer belongs in $E$. It alters (8) and (9) but not the theorem. A working cell does break two of the assumptions, since it is warm and is read by a current. Without current, the first makes the mean energy settle near 0.026 eV instead of zero. Without noise, the second can nearly halt the relaxation at 60°. Together they can do more. With 10 µA of the unfavourable polarity, the inward motion turns outward beyond the angle where $\cos\theta=a/(\alpha B_k)$, which is about 62°. Noise can therefore carry a layer released at 60° past this angle, and the current can then drive it over to the opposite direction; in the macrospin model this happens in roughly four cases out of ten. Crossing 90° uniformly requires $h>B_k=0.40$ T, a margin of only 0.05 T before dipolar fields are counted, so the reversal itself may well not be uniform.

Numbers in the example were calculated in double precision.
